# Diffusion-limited oxidation of a stress-free round wire: a numerical check

```python
"""Diffusion-limited oxidation of a round wire of fixed length.
Result under test:
    (1-a) ln(1-a) + w ln(w)/(Z-1) = k t,   w = 1 + (Z-1) a
a: converted fraction; Z: product volume per volume of metal consumed;
k = 2B/(Z r0^2); r0: initial radius; B: flat-film parabolic constant.
With a first-order interface reaction the left side gains 2 A xi / r0,
xi = 1 - (core radius)/r0, A = 2 D/ks (D diffusivity, ks reaction constant).
eps = oxidant dissolved at the outer surface, per unit volume of product,
divided by oxidant needed per unit volume of metal; the law is for eps -> 0.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import xlogy


def law(a, Z):
    w = 1 + (Z - 1) * a
    return xlogy(1 - a, 1 - a) + xlogy(w, w) / (Z - 1)


def recess(a):
    return 1 - np.sqrt(1 - a)


# Chebyshev collocation on [0, 1]: 0 = metal interface, 1 = outer surface
n = 20
index = np.arange(n + 1)
x = (1 - np.cos(np.pi * index / n)) / 2
bary = (-1.0) ** index
bary[[0, -1]] *= 0.5
gap = x[:, None] - x[None, :] + np.eye(n + 1)
deriv = bary[None, :] / bary[:, None] / gap
np.fill_diagonal(deriv, 0.0)
np.fill_diagonal(deriv, -deriv.sum(axis=1))


def moving_boundary(Z, eps, a_start, a_end, s=np.inf):
    """Full diffusion with storage and advection; lengths in r0.
    Returns elapsed k*t and final outer radius. s = ks r0 / D.
    Oxidant trapped at the interface in new product (order eps) is
    left out when s is finite; it vanishes in the eps -> 0 limit."""
    def rhs(a, y):
        core, outer = np.sqrt(1 - a), y[-2]
        thick = outer - core
        c = np.ones(n + 1)
        c[1:-1] = y[:-2]
        c[0] = -(deriv[0, 1:] @ c[1:]) / (deriv[0, 0] - s * thick)
        r = core + thick * x
        c_r = deriv @ c / thick
        laplacian = deriv @ (r * c_r) / thick / r
        core_rate = -c_r[0] / 4
        a_rate = -2 * core * core_rate
        beta = (Z - 1) * core * (-core_rate)
        outer_rate = beta / outer
        mesh_rate = core_rate * (1 - x) + outer_rate * x
        c_rate = laplacian / (4 * eps) - (beta / r - mesh_rate) * c_r
        return np.concatenate((c_rate[1:-1], [outer_rate, 1.0])) / a_rate

    core = np.sqrt(1 - a_start)
    outer = np.sqrt(1 + (Z - 1) * a_start)
    r = core + (outer - core) * x
    extra = 1 / (s * core)
    c = (np.log(r / core) + extra) / (np.log(outer / core) + extra)
    sol = solve_ivp(rhs, (a_start, a_end),
                    np.concatenate((c[1:-1], [outer, 0.0])),
                    method="Radau", rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[-1, -1], sol.y[-2, -1]


# Example inputs: rough typical values, silicon in steam near 1200 C
r0 = 1.0            # um
B = 0.7             # um^2/h
A = 0.05            # um
T = 1200 + const.zero_Celsius
rho_si, rho_ox = 2.33, 2.20       # g/cm^3
m_si, m_o = 28.085, 15.999        # g/mol
C_out = 3e19        # dissolved water, cm^-3
eta = 1e11          # Pa s
vol_D = 0.07        # nm^3, activation volume of diffusion
vol_R = 0.01        # nm^3, activation volume of reaction
face_factor = 1.7   # slower crystal face: A larger by this factor
shear_mod = 3e10    # Pa
Z = ((m_si + 2 * m_o) / rho_ox) / (m_si / rho_si)
N_ox = 2 * rho_ox * const.N_A / (m_si + 2 * m_o)  # water per cm^3 oxide
eps_ex = C_out / (Z * N_ox)
k = 2 * B / (Z * r0**2)           # 1/h
D = B * 1e-8 / 3600 * N_ox / (2 * C_out)          # cm^2/s

# Test: full moving-boundary problem, extrapolated to eps = 0
a0, a1, e1 = 0.01, 0.9, 1e-3
worst = 0.0
for Zt in (0.7, 1.6, Z):
    target = law(a1, Zt) - law(a0, Zt)
    t2, _ = moving_boundary(Zt, 2 * e1, a0, a1)
    t1, outer1 = moving_boundary(Zt, e1, a0, a1)
    error = abs((2 * t1 - t2) / target - 1)
    worst = max(worst, error)
    assert error < 5e-5, (Zt, error)
    assert abs((t2 - target) / (t1 - target) - 2) < 0.05
    assert abs(outer1**2 - (1 + (Zt - 1) * a1)) < 1e-6

# Test: finite interface reaction rate
s_ex = 2 * r0 / A
t2, _ = moving_boundary(Z, 2 * e1, a0, a1, s_ex)
t1, _ = moving_boundary(Z, e1, a0, a1, s_ex)
target = (law(a1, Z) - law(a0, Z)
          + 2 * A / r0 * (recess(a1) - recess(a0)))
error_reaction = abs((2 * t1 - t2) / target - 1)
assert error_reaction < 5e-5, error_reaction

# Test: integral, limits and small-recess expansion
sa, sZ, sx, sh = sp.symbols("a Z x h", positive=True)
sw = 1 + (sZ - 1) * sa
F = (1 - sa) * sp.log(1 - sa) + sw * sp.log(sw) / (sZ - 1)
assert sp.simplify(sp.diff(F, sa) - sp.log(sw) + sp.log(1 - sa)) == 0
assert sp.simplify(F.subs(sa, 0)) == 0
assert sp.limit((1 + sh * sa) * sp.log(1 + sh * sa) / sh, sh, 0) == sa
G = F.subs(sa, 2 * sx - sx**2)
expected = {1: 0, 2: 2 * sZ, 3: 2 * sZ * (1 - 2 * sZ) / 3}
for order, value in expected.items():
    coefficient = sp.diff(G, sx, order).subs(sx, 0) / sp.factorial(order)
    assert sp.simplify(coefficient - value) == 0
finish = Z * np.log(Z) / (Z - 1)
direct = quad(lambda q: np.log((1 + (Z - 1) * q) / (1 - q)), 0, 1)[0]
assert abs(direct - finish) < 1e-7

# Test: viscous stresses of the radial flow v = beta/r
sr, sb, se, rc, ro = sp.symbols("r beta eta rc ro", positive=True)
sp_p = sp.symbols("p", real=True)
v = sb / sr
s_rr = -sp_p + 2 * se * sp.diff(v, sr)
s_tt = -sp_p + 2 * se * v / sr
assert sp.simplify(sp.diff(sr * v, sr)) == 0
assert sp.simplify(sp.diff(s_rr, sr) + (s_rr - s_tt) / sr) == 0
pressure = sp.solve(s_rr.subs(sr, ro), sp_p)[0]
assert sp.simplify(pressure + 2 * se * sb / ro**2) == 0
inner = s_rr.subs(sp_p, pressure).subs(sr, rc)
assert sp.simplify(inner + 2 * se * sb * (1 / rc**2 - 1 / ro**2)) == 0


def stresses(a):
    """Mean tension in the oxide and compression at the core, in Pa."""
    w = 1 + (Z - 1) * a
    a_rate = k / 3600 / np.log(w / (1 - a))
    beta = (Z - 1) * a_rate / 2   # in units r0^2/s
    return 2 * eta * beta / w, 2 * eta * beta * (1 / (1 - a) - 1 / w)


# Test: first-order shortening of k*t by tension-enhanced diffusion
kT = const.k * T
stress_shift = quad(lambda q: np.log((1 + (Z - 1) * q) / (1 - q))
                    * stresses(q)[0] * vol_D * 1e-27 / kT, 1e-9, a1)[0]
closed = eta * k / 3600 * vol_D * 1e-27 / kT * np.log(1 + (Z - 1) * a1)
assert abs(stress_shift / closed - 1) < 1e-5

# Worked example
print(f"initial radius r0 = {r0:.2f} um; temperature = {T:.0f} K")
print(f"B = {B:.2f} um^2/h; A = {A:.3f} um (rough inputs)")
print(f"densities Si, SiO2 = {rho_si:.2f}, {rho_ox:.2f} g/cm^3 (rough)")
print(f"volume ratio Z = {Z:.3f}")
print(f"rate constant k = {k:.4f} 1/h")
print(f"dissolved water C* = {C_out:.1e} cm^-3 (rough input)")
print(f"water needed per oxide volume = {N_ox:.2e} cm^-3")
print(f"implied diffusivity D = {D:.2e} cm^2/s")
print("a | core radius, outer radius, oxide thickness (um)")
for a in (0.1, 0.25, 0.5, 0.75, 0.9, 1.0):
    core, outer = r0 * np.sqrt(1 - a), r0 * np.sqrt(1 + (Z - 1) * a)
    print(f"{a:.2f} | {core:.4f}, {outer:.4f}, {outer - core:.4f}")
print("a | kt | t diffusion, t with reaction, t flat same recess (h)")
for a in (0.1, 0.25, 0.5, 0.75, 0.9, 1.0):
    kt, xi = law(a, Z), recess(a)
    print(f"{a:.2f} | {kt:.4f} | {kt / k:.4f}, "
          f"{(kt + 2 * A * xi / r0) / k:.4f}, {2 * Z * xi**2 / k:.4f}")
a_hour = brentq(lambda q: law(q, Z) - k, 1e-6, 1 - 1e-9)
print(f"converted fraction after 1 h (diffusion law) = {a_hour:.4f}")
w9, x9, t9 = 1 + (Z - 1) * a1, recess(a1), law(a1, Z)
print(f"at a=0.9: terms (1-a)ln(1-a) = {xlogy(1 - a1, 1 - a1):.4f}, "
      f"w ln w/(Z-1) = {w9 * np.log(w9) / (Z - 1):.4f}")
t_no_swelling = (xlogy(1 - a1, 1 - a1) + a1) / k
print(f"at a=0.9: time from Z=1 law, same k = {t_no_swelling:.4f} h")
print(f"finishing time, diffusion law = {finish / k:.4f} h "
      f"= {finish / k * 60:.1f} min")
print("Neglected effects:")
delay = 2 * A * x9 / r0 / t9
print(f"reaction delay at a=0.9 = {100 * delay:.2f} %")
print(f"same, slower face (A x {face_factor:.1f}) = "
      f"{100 * delay * face_factor:.2f} %")
cross = brentq(lambda q: np.log(np.sqrt(Z - (Z - 1) * q**2) / q)
               - A / (2 * r0 * q), 1e-3, 0.5)
print(f"core radius where reaction takes over, stress ignored = {cross * r0 * 1000:.2f} nm")
t_full, _ = moving_boundary(Z, eps_ex, a0, a1)
stored = t_full / (law(a1, Z) - law(a0, Z)) - 1
print(f"eps = {eps_ex:.2e}; delay by storage and advection = "
      f"{100 * stored:.4f} %")
print(f"viscosity = {eta:.1e} Pa s; shear modulus = {shear_mod:.1e} Pa")
print(f"activation volumes: diffusion {vol_D:.2f}, "
      f"reaction {vol_R:.2f} nm^3 (rough)")
print(f"stress relaxation time = {eta / shear_mod:.1f} s")
for a in (0.1, 0.5, 0.9):
    tension, squeeze = stresses(a)
    print(f"a={a:.1f}: oxide tension {tension / 1e6:.1f} MPa, "
          f"core compression {squeeze / 1e6:.1f} MPa")
    print(f"   exponents: diffusion +{tension * vol_D * 1e-27 / kT:.3f}, "
          f"reaction -{squeeze * vol_R * 1e-27 / kT:.3f}")
print(f"time to a=0.9 shortened by tension, first order = {100 * closed / t9:.2f} %")
print(f"largest relative error, law vs full problem = {worst:.1e}")
print(f"relative error, law with reaction = {error_reaction:.1e}")
print("PASS")
```

Printed output:

```
initial radius r0 = 1.00 um; temperature = 1473 K
B = 0.70 um^2/h; A = 0.050 um (rough inputs)
densities Si, SiO2 = 2.33, 2.20 g/cm^3 (rough)
volume ratio Z = 2.266
rate constant k = 0.6179 1/h
dissolved water C* = 3.0e+19 cm^-3 (rough input)
water needed per oxide volume = 4.41e+22 cm^-3
implied diffusivity D = 1.43e-09 cm^2/s
a | core radius, outer radius, oxide thickness (um)
0.10 | 0.9487, 1.0614, 0.1127
0.25 | 0.8660, 1.1474, 0.2813
0.50 | 0.7071, 1.2778, 0.5707
0.75 | 0.5000, 1.3962, 0.8962
0.90 | 0.3162, 1.4626, 1.1464
1.00 | 0.0000, 1.5052, 1.5052
a | kt | t diffusion, t with reaction, t flat same recess (h)
0.10 | 0.0113 | 0.0182, 0.0265, 0.0193
0.25 | 0.0702 | 0.1136, 0.1353, 0.1316
0.50 | 0.2860 | 0.4628, 0.5102, 0.6291
0.75 | 0.6814 | 1.1027, 1.1836, 1.8334
0.90 | 1.0549 | 1.7072, 1.8179, 3.4288
1.00 | 1.4641 | 2.3695, 2.5313, 7.3337
converted fraction after 1 h (diffusion law) = 0.7180
at a=0.9: terms (1-a)ln(1-a) = -0.2303, w ln w/(Z-1) = 1.2851
at a=0.9: time from Z=1 law, same k = 1.0839 h
finishing time, diffusion law = 2.3695 h = 142.2 min
Neglected effects:
reaction delay at a=0.9 = 6.48 %
same, slower face (A x 1.7) = 11.02 %
core radius where reaction takes over, stress ignored = 4.26 nm
eps = 3.00e-04; delay by storage and advection = 0.0329 %
viscosity = 1.0e+11 Pa s; shear modulus = 3.0e+10 Pa
activation volumes: diffusion 0.07, reaction 0.01 nm^3 (rough)
stress relaxation time = 3.3 s
a=0.1: oxide tension 85.9 MPa, core compression 21.6 MPa
   exponents: diffusion +0.296, reaction -0.011
a=0.5: oxide tension 11.2 MPa, core compression 25.5 MPa
   exponents: diffusion +0.039, reaction -0.013
a=0.9: oxide tension 3.3 MPa, core compression 67.6 MPa
   exponents: diffusion +0.011, reaction -0.033
time to a=0.9 shortened by tension, first order = 4.26 %
largest relative error, law vs full problem = 1.2e-06
relative error, law with reaction = 9.3e-07
PASS
```
